# A Hermitian Canonical Transcorrelated Hamiltonian for Open-Shell and Multiconfigurational References: verification in Python

```python
"""Canonical transcorrelated (CT-F12) Hamiltonian
   Hbar = P( H + [H,A]_{1,2} + 1/2 [[F,A],A]_{1,2} )P,  A = T - T^+.
Part 1: closed tensor formulas versus explicit Fock-space matrices (complex random tensors):
BCH order, projected commutators, normal-ordered rank reduction, Hermiticity.
Part 2: worked example, He / cc-pVDZ + CABS, Slater geminal. Hartree atomic units."""
import numpy as np
from itertools import combinations, permutations
from functools import reduce
from scipy.linalg import expm, eigh
from scipy.integrate import quad
from pyscf import gto, scf, fci

def es(*a): return np.einsum(*a, optimize=True)
def dag(t):
    k = t.ndim // 2
    return t.conj().transpose(list(range(k, 2*k)) + list(range(k)))
def asym(c):
    """antisymmetric t with (1/k!^2) t.a = c.a"""
    k = c.ndim // 2
    ps = [(p, round(np.linalg.det(np.eye(k)[list(p)]))) for p in permutations(range(k))]
    return sum(s1*s2*c.transpose(list(p1) + [k+i for i in p2]) for p1, s1 in ps for p2, s2 in ps)
def wedge(g): return es('pr,qs->pqrs', g, g) - es('ps,qr->pqrs', g, g)

def ct(h, v, f, G, g1, g2, nob):
    """derived formulas; v[p,q,kap,lam], G[al,be,i,j] zero padded to OBS lower indices"""
    o, x = slice(0, nob), slice(nob, None)
    fo, Gx = f[o, o], G[x, o]
    V = .5*es('pqab,abij->pqij', v, G)
    X = .5*es('abkl,abij->klij', G.conj(), G)
    B = es('cbkl,ca,abij->klij', G.conj(), f, G)
    c2 = .5*es('px,xbij->pbij', h[o, x], Gx) + .25*(
        V + .5*(B - es('pk,kqij->pqij', fo, X) - es('qk,pkij->pqij', fo, X)))
    Gd = (es('xy,yspq->xspq', f[x, x], Gx) + es('sg,xgpq->xspq', f[o, :], G[x])
          - es('xskq,kp->xspq', Gx, fo) - es('xspk,kq->xspq', Gx, fo))
    u = v[:, :, x, o] + .5*Gd.conj().transpose(2, 3, 0, 1)
    c3 = -.25*es('pqxs,xbij->pqbijs', u, Gx)
    r2 = 4*es('pqbijs,pi->qbjs', c3, g1) + 2*es('pqbijs,ps->qbij', c3, g1)
    L = g2 - 2*wedge(g1)
    r1 = es('pqbijs,pqij->bs', c3, L) + 2*es('pqbijs,pqjs->bi', c3, L)
    w2, t2 = asym(c2), asym(r2)
    w2 = w2 + dag(w2)
    return dict(h=h[o, o] + r1 + dag(r1), v=v[:, :, o, o] + w2 + t2 + dag(t2),
                w2=w2, c3=c3, V=V, X=X, B=B)

# ---------------- Part 1: Fock-space matrices ----------------
def annih(n):
    s, z, e = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
    return [reduce(np.kron, [z]*k + [s] + [e]*(n-k-1)) for k in range(n)]
def op(a, t):
    """matrix of (1/k!^2) t a^{p..}_{s..} for antisymmetric t"""
    k, n, D = t.ndim//2, len(a), a[0].shape[0]
    cb = list(combinations(range(n), k))
    S = np.array([reduce(np.matmul, [a[i] for i in c[::-1]]) for c in cb])
    idx = [np.ravel_multi_index(c, (n,)*k) for c in cb]
    tm = t.reshape(n**k, n**k)[np.ix_(idx, idx)]
    return S.reshape(-1, D).T @ np.tensordot(tm, S, (1, 0)).reshape(-1, D)
com = lambda X, Y: X@Y - Y@X
mx = lambda X: np.abs(X).max()
rng = np.random.default_rng(7)
rnd = lambda *s: rng.normal(size=s) + 1j*rng.normal(size=s)
no, nob, n = 4, 6, 8
a8, a6 = annih(n), annih(nob)
I6, keep = np.eye(64), np.arange(0, 256, 4)          # keep: CABS modes empty
h = rnd(n, n); h = .5*(h + dag(h))
v = asym(rnd(n, n, n, n)); v = .05*(v + dag(v))
G = .05*asym(rnd(n, n, n, n))
G[:no] = 0; G[:, :no] = 0; G[:nob, :nob] = 0; G[:, :, no:] = 0; G[:, :, :, no:] = 0
Hm, Tm = op(a8, h) + op(a8, v), op(a8, G)
Am = Tm - Tm.conj().T
proj = lambda M: M[np.ix_(keep, keep)]

def dens(psi):
    b1 = np.array([a@psi for a in a6])
    b2 = np.array([[a6[q]@b1[p] for q in range(nob)] for p in range(nob)])
    return b1.conj()@b1.T, es('pqz,rsz->pqrs', b2.conj(), b2)
def red_def(w, g1, g2):
    """rank reduction from the recursive definition of normal order, string by string"""
    t1 = [[a6[p].T@a6[s] - g1[p, s]*I6 for s in range(nob)] for p in range(nob)]
    t2 = {}
    for p, q in combinations(range(nob), 2):
        for r, s in combinations(range(nob), 2):
            t2[p, q, r, s] = (a6[p].T@a6[q].T@a6[s]@a6[r] - g2[p, q, r, s]*I6
                - g1[p, r]*t1[q][s] + g1[p, s]*t1[q][r] + g1[q, r]*t1[p][s] - g1[q, s]*t1[p][r])
    lam2, out = g2 - wedge(g1), np.zeros((64, 64), complex)
    for U in combinations(range(nob), 3):
        for L in combinations(range(nob), 3):
            M = np.linalg.det(g1[np.ix_(U, L)])*I6
            for m in range(3):
                for k in range(3):
                    rest = U[:m] + U[m+1:] + L[:k] + L[k+1:]
                    M = M + (-1)**(m+k)*(g1[U[m], L[k]]*(t2[rest] + lam2[rest]*I6)
                                         + g2[rest]*t1[U[m]][L[k]])
            out += w[U+L]*M
    return out
def red_closed(w, g1, g2):
    t0 = 2/3*es('pqrstu,ps,qt,ru->', w, g1, g1, g1) - .25*es('pqrstu,ps,qrtu->', w, g1, g2)
    t1 = .25*es('pqrstu,qrtu->ps', w, g2) - es('pqrstu,qt,ru->ps', w, g1, g1)
    return t0*I6 + op(a6, t1) + op(a6, es('pqrstu,ru->pqst', w, g1))

pc = lambda i: bin(i).count('1')
psi_mr = np.array([rnd(1)[0] if (pc(i) == 2 and i % 4 == 0) else 0 for i in range(64)])
psi_mr /= np.linalg.norm(psi_mr)
psi_sd = I6[60].astype(complex)                      # four occupied modes filled
nqp = np.array([pc(i ^ 60) for i in range(64)])
low = (nqp[:, None] + nqp[None, :]) <= 5
wr = .1*asym(rnd(*(nob,)*6))                         # generic non-Hermitian 3-body tensor
print("Part 1: random model, 4 occ + 2 virt + 2 CABS modes (arbitrary units)")
for name, psi in (("MR", psi_mr), ("SD", psi_sd)):
    g1, g2 = dens(psi)
    f = h + es('kilj,ij->kl', v[:, :nob, :, :nob], g1)
    Fm = op(a8, f)
    R = ct(h, v[:nob, :nob], f, G[:, :, :nob, :nob], g1, g2, nob)
    w3 = asym(R['c3']); w3 = w3 + dag(w3)
    exact = proj(Hm + com(Hm, Am) + .5*com(com(Fm, Am), Am))
    W3 = op(a6, w3)
    e1 = mx(exact - proj(Hm) - op(a6, R['w2']) - W3)
    Hbar = op(a6, R['h']) + op(a6, R['v'])
    Hdef = exact - W3 + red_def(w3, g1, g2)          # never symmetrised by hand after w3
    e2, e3 = mx(Hbar - Hdef), mx(Hdef - Hdef.conj().T)
    rd = red_def(wr, g1, g2)
    e4 = mx(rd - red_closed(wr, g1, g2))
    e5 = mx(red_def(dag(wr), g1, g2) - rd.conj().T)
    e6 = abs(psi.conj()@(exact - Hbar)@psi)
    assert max(e1, e2, e3, e4, e5, e6) < 1e-10 and mx(exact - Hbar) > 1e-3
    print(f"{name}: commutators vs W2+W3 {e1:.0e}; Hbar vs definition {e2:.0e}")
    print(f"{name}: |Hbar-Hbar^+| {e3:.0e}; closed reduction {e4:.0e}; red(W^+) {e5:.0e}")
    print(f"{name}: <dropped part> {e6:.0e}; largest dropped element {mx(exact-Hbar):.4f}")
    if name == "SD":   # particle-hole normal order: dropped part needs >= 6 quasiparticles
        e7 = max(mx((exact - Hbar)[low]), mx((op(a6, wr) - red_closed(wr, g1, g2))[low]))
        assert e7 < 1e-10
        print(f"SD: dropped elements with <=5 quasiparticles {e7:.0e}")
def bch_err(e):
    He, Ae = Fm + e*(Hm - Fm), e*Am
    U = expm(Ae)
    assert mx(U.conj().T@U - np.eye(256)) < 1e-11
    return np.linalg.norm(U.conj().T@He@U - He - com(He, Ae) - .5*com(com(Fm, Ae), Ae))
ratio = bch_err(.004)/bch_err(.002)
assert abs(ratio - 8) < .3                           # O(eps^4) terms shift it slightly
print(f"truncation error ratio for eps 0.004/0.002: {ratio:.3f} (third order: 8)")
nh = proj(com(Hm, Tm)); nh = mx(nh - nh.conj().T); assert nh > 1e-2
print(f"non-unitary contrast, max |P[H,T]P - h.c.|: {nh:.4f}")

# ---------------- Part 2: helium ----------------
zeta = 1.4
def rhf(b):
    m = scf.RHF(gto.M(atom='He 0 0 0', basis=b, verbose=0)); m.chkfile = None
    m.conv_tol = 1e-12; m.kernel(); return m
mf = rhf('cc-pvdz'); mol = mf.mol
et = [(0, .15, 7), (1, .3, 5), (2, .6, 4), (3, 1., 3), (4, 1.8, 2)]
aux = gto.M(atom='ghost-He 0 0 0', verbose=0,
            basis=[[l, [e0*2.5**k, 1.]] for l, e0, m in et for k in range(m)])
big = gto.conc_mol(mol, aux)
NB, nb = big.nbas, mol.nbas
ns = sum(mol.bas_angular(i) == 0 for i in range(nb))
S = big.intor('int1e_ovlp'); N = len(S)
Co = np.zeros((N, 5)); Co[:5] = mf.mo_coeff
assert mol.ao_loc[ns] == 2 and mx(mf.mo_coeff[2:, :2]) < 1e-8
Y = np.eye(N)[:, 5:]; Y = Y - Co@(Co.T@S@Y)
ev, U = eigh(Y.T@S@Y); ok = ev > 1e-8
C = np.hstack([Co, Y@U[:, ok]/np.sqrt(ev[ok])]); nm = C.shape[1]
C5, Cs = mf.mo_coeff, mf.mo_coeff[:2, :2]
hs = C.T@(big.intor('int1e_kin') + big.intor('int1e_nuc'))@C
era = big.intor('int2e', shls_slice=(0, NB, 0, nb, 0, NB, 0, nb))
gs = es('apbq,ak,pi,bl,qj->ijkl', era, C, C5, C, C5)            # <ij|kl>, ij in OBS
erb = big.intor('int2e', shls_slice=(0, NB, 0, NB, 0, ns, 0, ns))
Js = es('abpq,ak,bl,pi,qj->klij', erb, C, C, Cs, Cs)            # (kl|ij)
# Slater and Yukawa kernels as quadratures over erf(omega r)/r, omega = zeta/(2u)
t, wt = np.polynomial.legendre.leggauss(40); t = .5*(t+1)
u, wu = 6*t**2, 6*t*wt
wS, wY, om = 2/zeta*wu*(2*u - 2*u**3)*np.exp(-u*u), wu*2*u*np.exp(-u*u), zeta/(2*u)
for rho in (.3, 3., 37.):
    av = 2/np.sqrt(np.pi)*np.sqrt(rho*om**2/(rho + om**2))
    wgt = lambda r: 4*np.pi*r*(rho/np.pi)**1.5*np.exp(-rho*r*r - zeta*r)
    top = 8/np.sqrt(rho)
    assert abs(wS@av - quad(lambda r: r*wgt(r), 0, top, epsabs=1e-12)[0]) < 1e-8
    assert abs(2*np.sqrt(rho/np.pi) - wY@av - quad(wgt, 0, top, epsabs=1e-12)[0]) < 1e-8
Sl, Yk = 0., era[:2, :2, :2, :2].copy()
for k in range(len(u)):
    with big.with_range_coulomb(om[k]):
        I = big.intor('int2e', shls_slice=(0, NB, 0, ns, 0, NB, 0, ns))
    Sl = Sl + wS[k]*I; Yk -= wY[k]*I[:2, :, :2, :]
Fs = -es('apbq,ak,pi,bl,qj->klij', Sl, C, Cs, C, Cs)/zeta       # <kl|F12|ij>
gF = -es('abcd,a,b,c,d->', Yk, *[Cs[:, 0]]*4)/zeta              # <11|F12/r12|11>
def spin(tn):
    e = np.eye(2)
    return es('PQRS,ac,bd->PaQbRcSd', tn, e, e).reshape([2*d for d in tn.shape])
hso, vso = np.kron(hs, np.eye(2)), spin(gs); vso = vso - vso.transpose(0, 1, 3, 2)
iu = np.triu_indices(10, 1); e10 = np.eye(10)
pairs = lambda T: T[iu[0], iu[1]][:, iu[0], iu[1]]
def mat2(h1, v2):
    O = es('pr,qs->pqrs', h1, e10) + es('pr,qs->pqrs', e10, h1)
    return pairs(O - O.transpose(0, 1, 3, 2) + v2)
sw = es('PR,QS,ad,bc->PaQbRcSd', np.eye(5), np.eye(5), np.eye(2), np.eye(2)).reshape((10,)*4)
S2 = np.eye(45) + pairs(sw - sw.transpose(0, 1, 3, 2))
H0 = mat2(hso[:10, :10], vso[:, :, :10, :10])
Efci = eigh(H0)[0][0]
assert abs(Efci - fci.FCI(mf).kernel()[0]) < 1e-7
print("Part 2: He, OBS cc-pVDZ")
print(f"zeta = {zeta} 1/bohr; OBS orbitals 5; CABS orbitals {nm-5}")
print("CABS exponents e0*2.5^k 1/bohr^2, (l,e0,count):")
print("  ", et)
print(f"eps_1s = {mf.mo_energy[0]:.6f} Eh; E_RHF = {mf.e_tot:.6f} Eh")
for name, nocc in (("RHF", 1), ("CAS(2,2)", 2)):
    sub = np.where(iu[1] < 2*nocc)[0]
    E0s, vec = eigh(H0[np.ix_(sub, sub)])
    cv = np.zeros(45); cv[sub] = vec[:, 0]
    c = np.zeros((10, 10)); c[iu] = cv; c = c - c.T
    g2 = es('pq,rs->pqrs', c, c); g1 = es('pqrq->pr', g2)
    D = (g1[0::2, 0::2] + g1[1::2, 1::2])[:2, :2]
    fs = hs + es('klij,ij->kl', Js, D) - .5*es('jikl,ij->kl', gs[:2, :2], D)
    gam = np.zeros((nm, nm, 5, 5))
    gam[:, :, :nocc, :nocc] = (3/8*Fs + 1/8*Fs.transpose(0, 1, 3, 2))[:, :, :nocc, :nocc]
    gam[:nocc] = 0; gam[:, :nocc] = 0; gam[:5, :5] = 0
    Gso = spin(gam); Gso = Gso - Gso.transpose(1, 0, 2, 3)
    R = ct(hso, vso, np.kron(fs, np.eye(2)), Gso, g1, g2, 10)
    Hb, H2 = mat2(R['h'], R['v']), H0 + pairs(R['w2'])
    assert mx(Hb - Hb.T) < 1e-11 and mx(com(Hb, S2)) < 1e-9
    Eb = np.linalg.eigvals(Hb); assert mx(Eb.imag) < 1e-7       # general eigensolver
    dE = cv@Hb@cv - E0s[0]
    print(f"[{name}] occupations {np.round(np.linalg.eigvalsh(D)[::-1], 5)}; E0 = {E0s[0]:.6f} Eh")
    if nocc == 1:
        eps = mf.mo_energy[0]
        assert mx(fs[:5, :5] - np.diag(mf.mo_energy)) < 1e-6
        V, B, X = (R[k][0, 1, 0, 1] for k in 'VBX')
        tp = gam[:, :, 0, 0]     # spatial pair function, first-quantised Hylleraas value
        hyl = 2*np.sum(gs[0, 0]*tp) + np.sum(tp*(fs@tp + tp@fs - 2*eps*tp))
        assert abs(dE - hyl) < 1e-7 and abs(dE - (2*V + B - 2*eps*X)) < 1e-7
        pr = gs[0, 0]*Fs[:, :, 0, 0]
        Vex = .5*(gF - pr[:5, :5].sum() - 2*pr[0, 5:].sum())
        assert abs(V/Vex - 1) < .15   # finite sum lacks l>4 and is radially incomplete
        print(f"  V = {V:.6f} Eh; B = {B:.6f} Eh; X = {X:.6f}; -2 eps X = {-2*eps*X:.6f} Eh")
        print(f"  <11|F12/r12|11> = {gF:.6f} Eh; V with explicit integral = {Vex:.6f} Eh")
        print(f"  V(finite sum)/V(explicit) = {V/Vex:.4f}")
    print(f"  <Hbar> - E0 = {dE:.6f} Eh")
    print(f"  max |hbar - h| = {mx(R['h'] - hso[:10, :10]):.6f} Eh")
    print(f"  max |vbar - v| = {mx(R['v'] - vso[:, :, :10, :10]):.6f} Eh")
    Ect, Ew2 = Eb.real.min(), eigh(H2)[0][0]
    print(f"  ground energy of Hbar = {Ect:.6f} Eh; minus FCI/DZ = {Ect-Efci:.6f} Eh")
    print(f"  ground energy of PHP+W2 = {Ew2:.6f} Eh; rank-cut effect = {Ect-Ew2:.6f} Eh")
print(f"bare FCI/cc-pVDZ = {Efci:.6f} Eh")
for b in ('cc-pvtz', 'cc-pvqz'):
    print(f"bare FCI/{b} = {fci.FCI(rhf(b)).kernel()[0]:.6f} Eh")
print("ALL CHECKS PASSED")
```

It prints:

```
Part 1: random model, 4 occ + 2 virt + 2 CABS modes (arbitrary units)
MR: commutators vs W2+W3 7e-16; Hbar vs definition 2e-15
MR: |Hbar-Hbar^+| 2e-16; closed reduction 2e-15; red(W^+) 1e-15
MR: <dropped part> 4e-17; largest dropped element 0.3161
SD: commutators vs W2+W3 4e-16; Hbar vs definition 1e-15
SD: |Hbar-Hbar^+| 7e-18; closed reduction 5e-15; red(W^+) 0e+00
SD: <dropped part> 4e-16; largest dropped element 0.3932
SD: dropped elements with <=5 quasiparticles 4e-15
truncation error ratio for eps 0.004/0.002: 8.000 (third order: 8)
non-unitary contrast, max |P[H,T]P - h.c.|: 0.9202
Part 2: He, OBS cc-pVDZ
zeta = 1.4 1/bohr; OBS orbitals 5; CABS orbitals 81
CABS exponents e0*2.5^k 1/bohr^2, (l,e0,count):
   [(0, 0.15, 7), (1, 0.3, 5), (2, 0.6, 4), (3, 1.0, 3), (4, 1.8, 2)]
eps_1s = -0.914148 Eh; E_RHF = -2.855160 Eh
[RHF] occupations [2. 0.]; E0 = -2.855160 Eh
  V = -0.010125 Eh; B = 0.008078 Eh; X = 0.000488; -2 eps X = 0.000892 Eh
  <11|F12/r12|11> = -0.247052 Eh; V with explicit integral = -0.010746 Eh
  V(finite sum)/V(explicit) = 0.9422
  <Hbar> - E0 = -0.011281 Eh
  max |hbar - h| = 0.001015 Eh
  max |vbar - v| = 0.019139 Eh
  ground energy of Hbar = -2.894840 Eh; minus FCI/DZ = -0.007245 Eh
  ground energy of PHP+W2 = -2.894829 Eh; rank-cut effect = -0.000011 Eh
[CAS(2,2)] occupations [1.99135 0.00865]; E0 = -2.870157 Eh
  <Hbar> - E0 = -0.008084 Eh
  max |hbar - h| = 0.000298 Eh
  max |vbar - v| = 0.019598 Eh
  ground energy of Hbar = -2.894076 Eh; minus FCI/DZ = -0.006481 Eh
  ground energy of PHP+W2 = -2.894123 Eh; rank-cut effect = 0.000047 Eh
bare FCI/cc-pVDZ = -2.887595 Eh
bare FCI/cc-pvtz = -2.900232 Eh
bare FCI/cc-pvqz = -2.902411 Eh
ALL CHECKS PASSED
```
